# Dirac delta potential in one dimension: squeezed wells versus averaging: a numerical check

```python
# 1D Dirac equation H = c*sigma_y*p + Delta*sigma_z + V, psi = (u, v), hbar = 1.
# psi' = [(E*J + Delta*sigma_x)/c - (V/c)*J] psi, J = [[0,1],[-1,0]], R(t) = exp(t*J).
# Result under test: local wells V = -g*c*f_w(x) (width w, unit area) give
# psi(+) = R(g) psi(-) as w -> 0; the rule "delta*psi = mean of both sides" gives
# R(2*arctan(g/2)), the limit of the separable operator -g*c*|f_w><f_w|.
# For angle theta: t = 1/(cos - i|E|/P sin), P = sqrt(E^2-Delta^2),
# bound energy Delta*cos(theta)*sign(sin(theta)).  Units: eV and angstrom.
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants

HARTREE = physical_constants['Hartree energy in eV'][0]
C, DELTA, G, E0 = 4.0, 0.2, 2.0, 0.25
J = np.array([[0.0, 1.0], [-1.0, 0.0]])
SX = np.array([[0.0, 1.0], [1.0, 0.0]])
I2 = np.eye(2)
pi = np.pi
norm = lambda M: np.linalg.norm(M, 2)
rot = lambda t: np.cos(t) * I2 + np.sin(t) * J
boost = lambda t: np.cosh(t) * I2 + np.sinh(t) * SX
angle = lambda M: np.arctan2(M[0, 1], M[0, 0])
avg_angle = lambda g: 2 * np.arctan(g / 2)
# shapes on s in [0,1]: (profile, running integral)
SHAPES = {
    'square': (lambda s: 1.0, lambda s: s),
    'cos2': (lambda s: 2 * np.sin(pi * s) ** 2, lambda s: s - np.sin(2 * pi * s) / (2 * pi)),
    'ramp': (lambda s: 2 * s, lambda s: s * s),
    'signed': (lambda s: 1 + 4 * np.sin(2 * pi * s), lambda s: s + 2 * (1 - np.cos(2 * pi * s)) / pi)}
ODE = dict(method='DOP853', rtol=1e-11, atol=1e-13)

def local(g, w, E, name='cos2', D=DELTA, K=J):
    """transfer matrix and profile-weighted mean of the propagator, local well"""
    A, f = w * (E * J + D * SX) / C, SHAPES[name][0]
    def rhs(s, y):
        T = y[:4].reshape(2, 2)
        return np.concatenate((((A + g * f(s) * K) @ T).ravel(), f(s) * y[:4]))
    y = solve_ivp(rhs, (0, 1), np.r_[I2.ravel(), np.zeros(4)], **ODE).y[:, -1]
    return y[:4].reshape(2, 2), y[4:].reshape(2, 2)

def separable(g, w, E, name='cos2', D=DELTA, K=J):
    """transfer matrix of psi' = A psi + g f K (integral of f psi)"""
    A, f = w * (E * J + D * SX) / C, SHAPES[name][0]
    def rhs(s, y):
        U, P = y[:4].reshape(2, 2), y[4:8].reshape(2, 2)
        return np.concatenate(((A @ U).ravel(), (A @ P + g * f(s) * K).ravel(), f(s) * y[:8]))
    y = solve_ivp(rhs, (0, 1), np.r_[I2.ravel(), np.zeros(12)], **ODE).y[:, -1]
    U, P, mU, mP = y.reshape(4, 2, 2)
    return U + P @ np.linalg.solve(I2 - mP, mU)

def scatter(T, w, E, D=DELTA):
    kap = np.sqrt((E - D) / (E + D))
    ph = np.exp(0.5j * kap * (E + D) / C * w)
    right, left = np.array([1, 1j * kap]), np.array([1, -1j * kap])
    r, t = np.linalg.solve(np.column_stack((T @ left * ph, -right * ph)), -T @ right / ph)
    return r, t

def t_formula(th, E):
    return 1 / (np.cos(th) - 1j * abs(E) / np.sqrt(E * E - DELTA ** 2) * np.sin(th))

trans_formula = lambda th, E: 1 / (1 + DELTA ** 2 / (E * E - DELTA ** 2) * np.sin(th) ** 2)
bound_formula = lambda th: DELTA * np.cos(th) * np.sign(np.sin(th))

def bound_shoot(g, w):
    def mismatch(E):
        b = np.sqrt((DELTA - E) / (DELTA + E))
        p = local(g, w, E)[0] @ np.array([1.0, b])
        return p[1] + b * p[0]
    return brentq(mismatch, -0.9999 * DELTA, 0.9999 * DELTA, xtol=1e-14)

def bound_grid(g, w, h=0.005, half=250.0):
    """staggered-grid Hamiltonian; returns the single gap level and the parity of u"""
    n = int(round(half / h))
    x = 0.5 * h * np.arange(-2 * n, 2 * n + 1)
    V = np.where(abs(x) < w / 2, -g * C * 2 / w * np.cos(pi * x / w) ** 2, 0.0)
    alt = np.where(np.arange(x.size) % 2 == 0, 1.0, -1.0)
    ev, vec = eigh_tridiagonal(V + DELTA * alt, -alt[:-1] * C / h, select='v',
                               select_range=(-0.999 * DELTA, 0.999 * DELTA), lapack_driver='stebz')
    assert ev.size == 1
    u = vec[0::2, 0]
    return ev[0], u @ u[::-1] / (u @ u)

def bound_separable(g, sigma):
    """Gaussian form factor of standard deviation sigma, momentum quadrature"""
    edges = np.r_[0.0, np.geomspace(1e-3, 10 / sigma, 12)]
    def secular(E):
        fn = lambda k: np.exp(-(k * sigma) ** 2) / (C * C * k * k + DELTA ** 2 - E * E)
        val = sum(quad(fn, a, b)[0] for a, b in zip(edges[:-1], edges[1:])) / pi
        return g * C * (E + DELTA) * val - 1
    return brentq(secular, -0.999 * DELTA, 0.999 * DELTA, xtol=1e-13)

# symbolic: averaging rule and small-g series
gs = sp.symbols('g', positive=True)
Js = sp.Matrix([[0, 1], [-1, 0]])
cay = (sp.eye(2) - gs * Js / 2).inv() * (sp.eye(2) + gs * Js / 2)
ths = 2 * sp.atan(gs / 2)
target = sp.expand_trig(sp.cos(ths)) * sp.eye(2) + sp.expand_trig(sp.sin(ths)) * Js
assert (cay - target).applyfunc(sp.simplify) == sp.zeros(2)
assert sp.simplify(cay[0, 0] - (4 - gs ** 2) / (4 + gs ** 2)) == 0
c3 = sp.series(gs - ths, gs, 0, 5).removeO().coeff(gs, 3)
assert c3 == sp.Rational(1, 12)
ser = sp.expand(sp.series(sp.simplify(1 - cay[0, 0]), gs, 0, 6).removeO())
assert ser.coeff(gs, 2) == sp.Rational(1, 2) and ser.coeff(gs, 4) == -sp.Rational(1, 8)

TINY = 1e-6
for name, (f, F) in SHAPES.items():
    for g in (G, 4.0, -1.3):
        for E in (E0, -0.05):
            w = 0.5
            x = w * (abs(E) + DELTA) / C
            T = local(g, w, E, name)[0]
            assert norm(T - rot(g)) <= np.expm1(x)
            mean = (quad(lambda s: np.cos(2 * g * F(s)), 0, 1)[0] * I2
                    + quad(lambda s: np.sin(2 * g * F(s)), 0, 1)[0] * J)
            first = rot(g) @ (I2 + w / C * (E * J + DELTA * SX @ mean))
            assert norm(T - first) <= np.expm1(x) - x
        T, W = local(g, TINY, E0, name)
        assert norm(T - rot(g)) < 1e-6
        assert norm(W - np.sin(g / 2) / (g / 2) * rot(g / 2)) < 1e-6
        assert norm((T + I2) / 2 - np.cos(g / 2) * rot(g / 2)) < 1e-6
        assert norm(separable(g, TINY, E0, name) - rot(avg_angle(g))) < 1e-5
    ratio = norm(local(G, 0.2, E0, name)[0] - rot(G)) / norm(local(G, 0.1, E0, name)[0] - rot(G))
    assert abs(ratio - 2) < 0.1
    assert norm(local(G, TINY, E0, name)[0] - rot(avg_angle(G))) > 0.4
    Tm = local(G, 10.0, E0, name, D=0.0)[0]          # massless, wide well
    assert norm(Tm - rot(G + E0 * 10.0 / C)) < 1e-8
    assert abs(scatter(Tm, 10.0, E0, D=0.0)[1] - np.exp(1j * G)) < 1e-8
    assert norm(local(1.0, TINY, E0, name, K=SX)[0] - boost(1.0)) < 1e-4
    assert norm(separable(1.0, TINY, E0, name, K=SX) - boost(2 * np.arctanh(0.5))) < 1e-4
g_ren = 2 * np.tan(G / 2)
assert norm(separable(g_ren, TINY, E0) - local(G, TINY, E0)[0]) < 1e-5

# scattering amplitudes, both signs of energy and strength
for E in (E0, -0.3):
    kap = np.sqrt((E - DELTA) / (E + DELTA))
    for g in (G, -G, pi, 4.0):
        for T, th in ((local(g, TINY, E)[0], g), (separable(g, TINY, E), avg_angle(g))):
            r, t = scatter(T, TINY, E)
            assert abs(t - t_formula(th, E)) < 1e-5
            assert abs(r - 0.5j * (1 / kap - kap) * np.sin(th) * t_formula(th, E)) < 1e-5
            assert abs(abs(t) ** 2 - trans_formula(th, E)) < 1e-5
    for T in (local(G, 3.0, E, 'ramp')[0], separable(G, 3.0, E, 'ramp')):
        r, t = scatter(T, 3.0, E)
        assert abs(abs(r) ** 2 + abs(t) ** 2 - 1) < 1e-8
Tl = lambda g, w=TINY: abs(scatter(local(g, w, E0)[0], w, E0)[1]) ** 2
Ts = lambda g, w=TINY: abs(scatter(separable(g, w, E0), w, E0)[1]) ** 2
t_min = 1 - (DELTA / E0) ** 2
for fn, g0 in ((Tl, pi / 2), (Ts, 2.0)):
    assert abs(fn(g0) - t_min) < 1e-5 and fn(g0 - 0.1) > fn(g0) < fn(g0 + 0.1)
assert abs(Tl(pi) - 1) < 1e-8 and Ts(pi) < 0.5 and Ts(10.0) < Ts(40.0) < 1

P = np.sqrt(E0 ** 2 - DELTA ** 2)
print(f"hbar*c = {C:.1f} eV A, Delta = {DELTA:.2f} eV, length hbar*c/Delta = {C/DELTA:.1f} A")
print(f"g = {G:.1f}, strength g*hbar*c = {G*C:.1f} eV A, E = {E0:.2f} eV")
print(f"P = {P:.4f} eV, k = {P/C:.5f} 1/A, (Delta/P)^2 = {(DELTA/P)**2:.4f}")
print(f"kappa = {np.sqrt((E0-DELTA)/(E0+DELTA)):.5f}")
T, W = local(G, TINY, E0)
print(f"angle local (ODE, w = {TINY:.0e} A) = {angle(T):.5f} rad")
print(f"angle separable (same w) = {angle(separable(G, TINY, E0)):.5f} rad")
print(f"2 arctan(g/2) = {avg_angle(G):.5f} rad; series coefficient of g^3 = {c3}")
print(f"arc mean length = {norm(W):.5f}, chord midpoint length = {norm((T+I2)/2):.5f}")
print(f"their ratio = {norm(W)/norm((T+I2)/2):.5f}, g' = 2 tan(g/2) = {g_ren:.5f}")
print(f"sin^2(theta): local {np.sin(G)**2:.5f}, averaging {np.sin(avg_angle(G))**2:.5f}")
for N in (1, 2, 10):
    a = angle(np.linalg.matrix_power(separable(G / N, 0.0, 0.0), N))
    assert abs(a - N * avg_angle(G / N)) < 1e-8
    print(f"N = {N} averaged deltas of g/N: angle = {a:.5f} rad")
assert abs((G - a) / (G ** 3 / (12 * N * N)) - 1) < 0.02

grid = {}
for w in (2.0, 1.0, 0.5):
    eg, par = bound_grid(G, w)
    es = bound_shoot(G, w)
    assert abs(eg - es) < 1e-4 and par > 0.999       # grid phase error of order h^2
    grid[w] = eg
    err = norm(local(G, w, E0)[0] - rot(G))
    print(f"cos2 w = {w:.1f} A: peak depth {2*G*C/w:.1f} eV, Eb grid {eg:.5f} eV, shoot {es:.5f} eV")
    print(f"   |t|^2 local {Tl(G, w):.5f}, separable {Ts(G, w):.5f}")
    print(f"   |T-R(g)| = {err:.5f}, bound {np.expm1(w*(E0+DELTA)/C):.5f}")
ext = 2 * grid[0.5] - grid[1.0]
eb_loc, eb_avg = bound_formula(G), DELTA * (4 - G * G) / (4 + G * G)
assert abs(ext - eb_loc) < 1e-3 and abs(ext - eb_avg) > 0.05
print(f"Eb grid extrapolated to w = 0: {ext:.5f} eV")
s1, s2 = bound_separable(G, 0.1), bound_separable(G, 0.05)
assert abs(2 * s2 - s1 - eb_avg) < 1e-4
print(f"Eb separable: sigma 0.10 A {s1:.5f} eV, sigma 0.05 A {s2:.5f} eV")
print(f"Eb separable extrapolated: {2*s2-s1:.5f} eV")
print(f"Eb limit local = {eb_loc:.5f} eV = {eb_loc/HARTREE:.6f} hartree")
print(f"Eb limit averaging = {eb_avg:.5f} eV = {eb_avg/HARTREE:.6f} hartree")
print(f"beta: local {np.tan(G/2):.5f}, averaging {G/2:.5f}")
print(f"decay length: local {C/np.sqrt(DELTA**2-eb_loc**2):.3f} A, "
      f"averaging {C/np.sqrt(DELTA**2-eb_avg**2):.3f} A")
print(f"|t|^2 limit g = 2: local {trans_formula(G, E0):.5f}, averaging {trans_formula(avg_angle(G), E0):.5f}")
print(f"|t|^2 at g = pi: local {Tl(pi):.5f}, separable {Ts(pi):.5f}")
print(f"2 arctan(pi/2) = {avg_angle(pi):.5f} rad, sin^2 = {np.sin(avg_angle(pi))**2:.5f}")
print(f"minimum |t|^2 = {t_min:.5f}; separable g = 10: {Ts(10.0):.5f}, g = 40: {Ts(40.0):.5f}")
for g in (3.0, 3.3, 4.0, -2.0):
    es = bound_shoot(g, TINY)
    assert abs(es - bound_formula(g)) < 1e-6
    print(f"g = {g:.1f}: Eb local {es:.5f} eV, averaging {bound_formula(avg_angle(g)):.5f} eV")
for g in (3.3, 10.0):
    ea = bound_separable(g, 0.01)
    assert abs(ea - DELTA * (4 - g * g) / (4 + g * g)) < 5e-4   # error linear in sigma
print(f"separable g = 10, sigma 0.01 A: Eb = {ea:.5f} eV")
e4, p4 = bound_grid(4.0, 1.0)
assert p4 < -0.999 and abs(e4 - bound_shoot(4.0, 1.0)) < 1e-4
print(f"grid g = 4, w = 1 A: Eb = {e4:.5f} eV, parity of u = {p4:.3f}")
gw = 0.1
bind, schr = DELTA - bound_shoot(gw, TINY), DELTA * gw * gw / 2
coef = (1 - bind / schr) / gw ** 2
assert abs(coef - 1 / 12) < 1e-3
print(f"g = 0.1 binding: local {bind:.7f} eV, Schroedinger {schr:.7f} eV")
print(f"g = 0.1 binding: averaging {DELTA-bound_formula(avg_angle(gw)):.7f} eV; local coefficient {coef:.4f}")
Bl, Bs = local(1.0, TINY, E0, K=SX)[0], separable(1.0, TINY, E0, K=SX)
print(f"scalar delta s = 1: rapidity local {np.arcsinh(Bl[0,1]):.5f}, separable {np.arcsinh(Bs[0,1]):.5f}")
print("tests ok")
```

Printed output:

```
hbar*c = 4.0 eV A, Delta = 0.20 eV, length hbar*c/Delta = 20.0 A
g = 2.0, strength g*hbar*c = 8.0 eV A, E = 0.25 eV
P = 0.1500 eV, k = 0.03750 1/A, (Delta/P)^2 = 1.7778
kappa = 0.33333
angle local (ODE, w = 1e-06 A) = 2.00000 rad
angle separable (same w) = 1.57080 rad
2 arctan(g/2) = 1.57080 rad; series coefficient of g^3 = 1/12
arc mean length = 0.84147, chord midpoint length = 0.54030
their ratio = 1.55741, g' = 2 tan(g/2) = 3.11482
sin^2(theta): local 0.82682, averaging 1.00000
N = 1 averaged deltas of g/N: angle = 1.57080 rad
N = 2 averaged deltas of g/N: angle = 1.85459 rad
N = 10 averaged deltas of g/N: angle = 1.99337 rad
cos2 w = 2.0 A: peak depth 8.0 eV, Eb grid -0.07378 eV, shoot -0.07378 eV
   |t|^2 local 0.44096, separable 0.37189
   |T-R(g)| = 0.12871, bound 0.25232
cos2 w = 1.0 A: peak depth 16.0 eV, Eb grid -0.07848 eV, shoot -0.07848 eV
   |t|^2 local 0.42260, separable 0.36595
   |T-R(g)| = 0.06613, bound 0.11907
cos2 w = 0.5 A: peak depth 32.0 eV, Eb grid -0.08086 eV, shoot -0.08085 eV
   |t|^2 local 0.41366, separable 0.36298
   |T-R(g)| = 0.03352, bound 0.05786
Eb grid extrapolated to w = 0: -0.08324 eV
Eb separable: sigma 0.10 A 0.00113 eV, sigma 0.05 A 0.00056 eV
Eb separable extrapolated: 0.00000 eV
Eb limit local = -0.08323 eV = -0.003059 hartree
Eb limit averaging = 0.00000 eV = 0.000000 hartree
beta: local 1.55741, averaging 1.00000
decay length: local 21.995 A, averaging 20.000 A
|t|^2 limit g = 2: local 0.40487, averaging 0.36000
|t|^2 at g = pi: local 1.00000, separable 0.40661
2 arctan(pi/2) = 2.00777 rad, sin^2 = 0.82090
minimum |t|^2 = 0.36000; separable g = 10: 0.79178, g = 40: 0.98262
g = 3.0: Eb local -0.19800 eV, averaging -0.07692 eV
g = 3.3: Eb local 0.19750 eV, averaging -0.09255 eV
g = 4.0: Eb local 0.13073 eV, averaging -0.12000 eV
g = -2.0: Eb local 0.08323 eV, averaging -0.00000 eV
separable g = 10, sigma 0.01 A: Eb = -0.18461 eV
grid g = 4, w = 1 A: Eb = 0.12934 eV, parity of u = -1.000
g = 0.1 binding: local 0.0009992 eV, Schroedinger 0.0010000 eV
g = 0.1 binding: averaging 0.0009975 eV; local coefficient 0.0833
scalar delta s = 1: rapidity local 1.00000, separable 1.09861
tests ok
```
